# The nonlocal velocity setting in pseudopotential optics: verification in Python

```python
# RESULT UNDER TEST: for a separable nonlocal pseudopotential the optical velocity is
#   v = dH/dk = (k+G) + sum_a [ (dB_a) D B_a^+ + B_a D (dB_a)^+ ],
# its diagonal elements are band slopes, and the bare momentum (k+G) alone is in error.
# Symbols: k wave vector, G reciprocal vectors, q = k+G, B_a projector of atom a in plane
# waves, D coupling matrix, E band energies, P projector on the four occupied bands.
# Example: silicon, LDA, Goedecker-Teter-Hutter pseudopotential. Hartree units inside.
# The origin is the bond centre (inversion centre), so H(k) is real symmetric.
from collections import Counter
from itertools import permutations, product
from math import gamma, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag, eigh
from scipy.optimize import brentq
from pyscf.dft import libxc

PC = const.physical_constants
EV = PC['Hartree energy in eV'][0]
NM = PC['Bohr radius'][0] * 1e9
KMS = PC['atomic unit of velocity'][0] / 1e3

A_NM = 0.543
A = A_NM / NM
LAT = A / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
REC = 2 * pi * np.linalg.inv(LAT).T
OMEGA = A**3 / 4
TAU = A / 8 * np.ones(3)              # atoms at +TAU and -TAU
UNIT = 2 * pi / A
XPT = UNIT * np.array([1., 0, 0])
N = 24                                # FFT points per lattice vector
ECUT, ECUT_HIGH = 10.0, 13.0

# published pseudopotential parameters of silicon (4 valence electrons)
ZION, RLOC, C1 = 4, 0.44, -7.33610297
RS, RP = 0.42273813, 0.48427842
D_ATOM = block_diag([[5.90692831, -1.26189397], [-1.26189397, 3.25819622]],
                    2.72701346 * np.eye(3))
D = np.kron(np.eye(2), D_ATOM)

CUBE = np.array(list(product(range(-9, 10), repeat=3)))


def projector_transform(q):
    """beta(q) for s1, s2, px, py, pz and its gradient with respect to q."""
    q2 = (q * q).sum(1)
    y0, y1 = sqrt(1 / (4 * pi)), sqrt(3 / (4 * pi))
    es, ep = np.exp(-q2 * RS**2 / 2), np.exp(-q2 * RP**2 / 2)
    n1 = 4 * sqrt(2 * RS**3) * pi**1.25 * y0
    n2 = 8 * sqrt(2 * RS**3 / 15) * pi**1.25 * y0
    n3 = -1j * 8 * sqrt(RP**5 / 3) * pi**1.25 * y1
    beta = np.zeros((len(q), 5), complex)
    grad = np.zeros((3, len(q), 5), complex)
    beta[:, 0] = n1 * es
    beta[:, 1] = n2 * (3 - q2 * RS**2) * es
    beta[:, 2:] = n3 * q * ep[:, None]
    for ax in range(3):
        grad[ax, :, 0] = -RS**2 * q[:, ax] * beta[:, 0]
        grad[ax, :, 1] = -RS**2 * q[:, ax] * (beta[:, 1] + 2 * n2 * es)
        grad[ax, :, 2:] = -RP**2 * q[:, ax:ax + 1] * beta[:, 2:]
        grad[ax, :, 2 + ax] += n3 * ep
    return beta, grad


def site_projectors(q):
    """Projectors of both atoms; the gradient of the site phase cancels in dH/dk."""
    beta, grad = projector_transform(q)
    phases = [np.exp(-1j * s * (q @ TAU))[:, None] / sqrt(OMEGA) for s in (1, -1)]
    return (np.hstack([f * beta for f in phases]),
            np.concatenate([f[None] * grad for f in phases], axis=2))


def plane_waves(k, ecut):
    q = k + CUBE @ REC
    return CUBE[(q * q).sum(1) / 2 <= ecut + 1e-9]


def local_matrix(idx, v_g):
    assert (idx.max(0) - idx.min(0)).max() < N // 2
    flat = idx @ np.array([N * N, N, 1])
    centre = N // 2 * (N * N + N + 1)
    return np.fft.fftshift(v_g).ravel()[flat[:, None] - flat[None, :] + centre]


def hamiltonian(k, idx, v_g):
    q = k + idx @ REC
    b = site_projectors(q)[0]
    h = local_matrix(idx, v_g) + (b @ D @ b.conj().T).real
    h[np.diag_indices(len(idx))] += (q * q).sum(1) / 2
    return h


def bands(k, idx, v_g, nb=None):
    h = hamiltonian(k, idx, v_g)
    return eigh(h) if nb is None else eigh(h, subset_by_index=[0, nb - 1])


def velocity(k, idx, bra, ket):
    """Bare momentum and full velocity elements, each of shape (3, bra, ket)."""
    q = k + idx @ REC
    b, db = site_projectors(q)
    bare = np.array([bra.T @ (q[:, ax:ax + 1] * ket) for ax in range(3)])
    left, right = bra.T @ b, b.conj().T @ ket
    extra = np.array([(bra.T @ db[ax]) @ D @ right
                      + left @ D @ (db[ax].conj().T @ ket) for ax in range(3)])
    return bare, bare + extra.real


def special_points(m):
    """Irreducible points and weights of the mesh (odd, odd, odd)/m in units 2 pi/a."""
    count = Counter()
    for t in product(range(1, m, 2), repeat=3):
        count[min(tuple(sorted(t)), tuple(sorted(m - x for x in t)))] += 1
    total = sum(count.values())
    return [(UNIT * np.array(t) / m, w / total) for t, w in count.items()]


# grid permutations of the 24 tetrahedral operations about one atom
GRID = np.array(list(product(range(N), repeat=3)))
FLAT = np.array([N * N, N, 1])
INVLAT = np.linalg.inv(LAT)
PERMS = []
for perm in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            rot = np.diag(signs) @ np.eye(3)[list(perm)]
            m_int = np.rint(LAT @ rot.T @ INVLAT).astype(int)
            tau_u = TAU @ INVLAT
            shift = np.rint(N * (tau_u - tau_u @ m_int)).astype(int)
            PERMS.append(((GRID @ m_int + shift) % N) @ FLAT)
INVERSION = ((-GRID) % N) @ FLAT


def symmetrize(rho):
    r = rho.ravel()
    r = sum(r[p] for p in PERMS) / len(PERMS)
    return ((r + r[INVERSION]) / 2).reshape(N, N, N)


def to_grid(idx, c):
    arr = np.zeros((c.shape[1], N, N, N))
    arr[:, idx[:, 0], idx[:, 1], idx[:, 2]] = c.T
    return np.fft.ifftn(arr, axes=(1, 2, 3)) * N**3


def scf(ecut, mesh, rho=None, tol=1e-7):
    """Self-consistent local potential in reciprocal space and the density."""
    f = np.rint(np.fft.fftfreq(N, 1 / N)).astype(int)
    g = np.stack(np.meshgrid(f, f, f, indexing='ij'), -1) @ REC
    g2 = (g * g).sum(-1)
    coulomb = np.where(g2 > 0, 4 * pi / np.where(g2 > 0, g2, 1), 0)
    structure = 2 * np.cos(g @ TAU)
    v_ion = structure / OMEGA * np.exp(-g2 * RLOC**2 / 2) * (
        -ZION * coulomb + (2 * pi)**1.5 * RLOC**3 * C1)
    if rho is None:
        rho = np.fft.ifftn(ZION * structure * np.exp(-g2 * 0.8) / OMEGA).real * N**3
    points = []
    for k, w in special_points(mesh):
        points.append((k, w, plane_waves(k, ecut)))
    for _ in range(50):
        vxc = libxc.eval_xc('LDA_X,LDA_C_PW', np.maximum(rho, 1e-12).ravel(),
                            spin=0, deriv=1)[1][0]
        v_g = v_ion + (coulomb * np.fft.fftn(rho)
                       + np.fft.fftn(np.reshape(vxc, (N, N, N)))).real / N**3
        new = np.zeros((N, N, N))
        for k, w, idx in points:
            c = bands(k, idx, v_g, 4)[1]
            new += 2 * w / OMEGA * (abs(to_grid(idx, c))**2).sum(0)
        new = symmetrize(new)
        change = abs(new - rho).max() * OMEGA / 8
        rho = rho + 0.7 * (new - rho)
        if change < tol:
            return v_g, rho
    raise AssertionError('self-consistency not reached')


def fd4(func, h):
    """Fourth-order central first derivative at zero."""
    return (8 * (func(h) - func(-h)) - (func(2 * h) - func(-2 * h))) / (12 * h)


def gamma_transition(v_g, ecut):
    """Direct gap at Gamma and squared element Q^2 (full, bare) of triplet to triplet."""
    k = np.zeros(3)
    idx = plane_waves(k, ecut)
    e, c = bands(k, idx, v_g, 8)
    assert e[3] - e[1] < 1e-6 and e[6] - e[4] < 1e-6
    bare, full = velocity(k, idx, c[:, 1:4], c[:, 4:7])
    return e[4] - e[3], (full**2).sum() / 6, (bare**2).sum() / 6, e[3]


def valley(v_g, ecut):
    """Conduction minimum on Gamma-X from v=0, and inverse masses (full, bare)."""
    idx = plane_waves(0.85 * XPT, ecut)

    def slope(x):
        c = bands(x * XPT, idx, v_g, 5)[1][:, 4:5]
        return velocity(x * XPT, idx, c, c)[1][0, 0, 0]
    x0 = brentq(slope, 0.72, 0.95, xtol=1e-8)
    k = x0 * XPT
    e, c = bands(k, idx, v_g)
    state = c[:, 4:5]
    bare, full = velocity(k, idx, state, c)
    others = np.arange(len(e)) != 4
    inv_full, inv_bare = [], []
    for ax in (0, 1):
        dk = 1e-3 * np.eye(3)[ax]
        second = (velocity(k + dk, idx, state, state)[1][ax, 0, 0]
                  - velocity(k - dk, idx, state, state)[1][ax, 0, 0]) / 2e-3
        den = e[4] - e[others]
        inv_full.append(second + 2 * (full[ax, 0, others]**2 / den).sum())
        inv_bare.append(1 + 2 * (bare[ax, 0, others]**2 / den).sum())
    return x0, idx, e[4], bare[0, 0, 4], np.array(inv_full), np.array(inv_bare)


def transitions(v_g, ecut, mesh, nb):
    """Transition energies and weighted, direction-averaged |v|^2 and |p|^2."""
    gaps, full2, bare2 = [], [], []
    for k, w in special_points(mesh):
        idx = plane_waves(k, ecut)
        e, c = bands(k, idx, v_g, nb)
        bare, full = velocity(k, idx, c[:, :4], c[:, 4:])
        gaps.append((e[None, 4:] - e[:4, None]).ravel())
        full2.append(w * (full**2).sum(0).ravel() / 3)
        bare2.append(w * (bare**2).sum(0).ravel() / 3)
    return np.concatenate(gaps), np.concatenate(full2), np.concatenate(bare2)


def epsilon(gap, strength, shift=0.0):
    """Static constant; a rigid shift of the gaps keeps the position elements v/gap."""
    return 1 + 16 * pi / OMEGA * (strength / (gap**2 * (gap + shift))).sum()


def dielectric_matrix(v_g, ecut, nb):
    """Long-wave dielectric matrix (field along x) on the full 32-point mesh."""
    glen = np.linalg.norm(CUBE @ REC, axis=1)
    keep = (glen > 1e-9) & (glen < UNIT * sqrt(12.1))
    g, glen = CUBE[keep], glen[keep]
    eps = np.eye(len(g) + 1)
    for j, l in product((-3, -1, 1, 3), repeat=2):
        k = UNIT * np.array([1, j, l]) / 4
        idx = plane_waves(k, ecut)
        e, c = bands(k, idx, v_g, nb)
        u = to_grid(idx, c)
        pair = np.fft.fftn(u[:4, None].conj() * u[None, 4:], axes=(2, 3, 4)) / N**3
        m = pair[:, :, g[:, 0], g[:, 1], g[:, 2]].real.reshape(-1, len(g))
        gap = (e[None, 4:] - e[:4, None]).ravel()
        head = velocity(k, idx, c[:, :4], c[:, 4:])[1][0].ravel() / gap
        # the point -k has reversed velocity and G replaced by -G (reversed list)
        for sign, mm in ((1, m), (-1, m[:, ::-1])):
            row = sqrt(4 * pi) * np.hstack([sign * head[:, None], mm / glen])
            eps += 4 / OMEGA / 32 * row.T @ (row / gap[:, None])
    return eps


# ---- test: projector transforms and gradients against real-space quadrature
line = np.linspace(-4.6, 4.6, 47)
step = line[1] - line[0]
r = np.stack(np.meshgrid(line, line, line, indexing='ij'), -1).reshape(-1, 3)
r2 = (r * r).sum(1)
gs, gp = np.exp(-r2 / (2 * RS**2)), np.exp(-r2 / (2 * RP**2))
real_beta = np.column_stack([
    sqrt(2) * gs / (RS**1.5 * sqrt(gamma(1.5))) * sqrt(1 / (4 * pi)),
    sqrt(2) * r2 * gs / (RS**3.5 * sqrt(gamma(3.5))) * sqrt(1 / (4 * pi)),
    sqrt(2) * r * gp[:, None] / (RP**2.5 * sqrt(gamma(2.5))) * sqrt(3 / (4 * pi))])
q_test = np.array([[0.7, -0.4, 1.1]])
wave = np.exp(-1j * (r @ q_test[0])) * step**3
beta_t, grad_t = projector_transform(q_test)
err_proj = abs(wave @ real_beta - beta_t[0]).max()
err_grad = max(abs((wave * -1j * r[:, ax]) @ real_beta - grad_t[ax, 0]).max()
               for ax in range(3))
assert err_proj < 1e-9 and err_grad < 1e-9

# ---- self-consistent potentials: coarse mesh, finer mesh (main), higher cutoff
v_coarse, rho_coarse = scf(ECUT, 4)
v_main, _ = scf(ECUT, 8, rho_coarse)
v_high, _ = scf(ECUT_HIGH, 4, rho_coarse, tol=1e-6)

# ---- test: derivative matrix, band slopes and off-diagonal elements at a general point
k_gen = UNIT * np.array([0.37, 0.21, 0.08])
idx_gen = plane_waves(k_gen, ECUT)
axes = np.eye(3)
unit_matrix = np.eye(len(idx_gen))
dh = velocity(k_gen, idx_gen, unit_matrix, unit_matrix)[1]
err_dh = max(abs(fd4(lambda t: hamiltonian(k_gen + t * axes[ax], idx_gen, v_main), 2e-3)
                 - dh[ax]).max() for ax in range(3))
assert err_dh < 1e-7
e_gen, c_gen = bands(k_gen, idx_gen, v_main)
bare_all, full_all = velocity(k_gen, idx_gen, c_gen[:, :8], c_gen[:, :8])
bare_diag = np.array([np.diag(m) for m in bare_all])
full_diag = np.array([np.diag(m) for m in full_all])
slopes = np.array([fd4(lambda t: bands(k_gen + t * axes[ax], idx_gen, v_main, 8)[0], 1e-3)
                   for ax in range(3)])
err_slope = abs(slopes - full_diag).max()
err_bare = abs(slopes - bare_diag).max()
assert err_slope < 5e-6 and err_bare > 100 * err_slope


def occupied_projector(t):
    c = bands(k_gen + t * axes[1], idx_gen, v_main, 4)[1]
    return c @ c.T


dp = c_gen[:, 4:24].T @ fd4(occupied_projector, 1e-3) @ c_gen[:, :4]
bare_cv, full_cv = velocity(k_gen, idx_gen, c_gen[:, 4:24], c_gen[:, :4])
den_cv = e_gen[None, :4] - e_gen[4:24, None]
err_off = abs(dp - full_cv[1] / den_cv).max()
err_off_bare = abs(dp - bare_cv[1] / den_cv).max()
assert err_off < 1e-5 and err_off_bare > 100 * err_off

# ---- test: response prefactor from the density response to a small cosine potential
cosine = np.zeros((N, N, N))
cosine[1, 0, 0] = cosine[-1, 0, 0] = 1.0
w_mat = local_matrix(idx_gen, cosine)
element = c_gen[:, :4].T @ w_mat @ c_gen[:, 4:]
response_sum = -4 / OMEGA * 0.5 * (element**2 / (e_gen[None, 4:] - e_gen[:4, None])).sum()


def density_component(lam):
    c = bands(k_gen, idx_gen, v_main + lam * cosine, 4)[1]
    return 2 / OMEGA * np.einsum('iv,ij,jv->', c, w_mat / 2, c, optimize=True)


response_fd = fd4(density_component, 1e-3)
assert abs(response_fd / response_sum - 1) < 1e-5

# ---- test: degenerate conduction doublet at X, slopes from the velocity block
idx_x = plane_waves(XPT, ECUT)
e_x, c_x = bands(XPT, idx_x, v_main, 6)
assert e_x[5] - e_x[4] < 1e-7
bare_x, full_x = velocity(XPT, idx_x, c_x[:, 4:6], c_x[:, 4:6])
slope_block = np.linalg.eigvalsh(full_x[0])[1]
slope_block_bare = np.linalg.eigvalsh(bare_x[0])[1]
e_shift = bands(XPT + 5e-4 * axes[0], idx_x, v_main, 6)[0]
slope_split = (e_shift[5] - e_shift[4]) / 1e-3
assert abs(slope_block - slope_split) < 2e-5

# ---- test: conduction minimum and inverse masses against energy differences
x0, idx_v, e_min, bare_min, inv_m, inv_m_bare = valley(v_main, ECUT)
inv_fd = []
for ax in (0, 1):
    h = 4e-3
    en = [bands(x0 * XPT + t * h * axes[ax], idx_v, v_main, 5)[0][4] for t in (-2, -1, 0, 1, 2)]
    assert en[2] < min(en[1], en[3])
    inv_fd.append((-en[0] + 16 * en[1] - 30 * en[2] + 16 * en[3] - en[4]) / (12 * h * h))
err_mass = abs(np.array(inv_fd) - inv_m).max()
assert err_mass < 5e-4 and abs(np.array(inv_fd) - inv_m_bare).max() > 10 * err_mass

# ---- optical results
gap_g, q2_full, q2_bare, e_vbm = gamma_transition(v_main, ECUT)
gap_ind = e_min - e_vbm
gap60, full60, bare60 = transitions(v_main, ECUT, 16, 20)
gap10, full10, bare10 = transitions(v_main, ECUT, 8, 20)
gap10w, full10w, _ = transitions(v_main, ECUT, 8, 40)
eps_v, eps_p = epsilon(gap60, full60), epsilon(gap60, bare60)
eps10_v, eps10_p = epsilon(gap10, full10), epsilon(gap10, bare10)
eps_mat = dielectric_matrix(v_main, ECUT, 20)
eps_head, eps_lf = eps_mat[0, 0], 1 / np.linalg.inv(eps_mat)[0, 0]
gap2, full2, _ = transitions(v_main, ECUT, 4, 20)
assert abs(eps_head - epsilon(gap2, full2)) < 5e-3     # full mesh against special points

# ---- convergence and neglected effects
gc, qc, qcb, _ = gamma_transition(v_coarse, ECUT)
gh, qh, qhb, _ = gamma_transition(v_high, ECUT_HIGH)
val_c, val_h = valley(v_coarse, ECUT), valley(v_high, ECUT_HIGH)
tc, th = transitions(v_coarse, ECUT, 4, 20), transitions(v_high, ECUT_HIGH, 4, 20)
ratio_c, ratio_h = epsilon(tc[0], tc[2]) / epsilon(tc[0], tc[1]), \
    epsilon(th[0], th[2]) / epsilon(th[0], th[1])
ROUGH_GAP, ROUGH_THERMAL, ROUGH_SO = 1.1, 0.05, 0.04    # eV, rough sizes
scissor = ROUGH_GAP / EV - gap_ind


def pct(x, ref):
    return 100 * (x / ref - 1)


print(f"lattice constant {A_NM} nm; cutoff {ECUT:.0f} hartree = {ECUT*EV:.1f} eV; "
      f"plane waves at general k: {len(idx_gen)}")
print(f"projector / gradient vs quadrature, max error: {err_proj:.1e} / {err_grad:.1e} a.u.")
print(f"dH/dk matrix vs finite difference, max error: {err_dh:.1e} a.u.")
print("general k = (0.37, 0.21, 0.08) 2pi/a; x components in km/s:")
print(" band  energy-VBM(eV)    slope   full v   bare p")
for n in range(8):
    print(f"  {n+1}    {(e_gen[n]-e_vbm)*EV:9.3f}     {slopes[0,n]*KMS:8.2f} "
          f"{full_diag[0,n]*KMS:8.2f} {bare_diag[0,n]*KMS:8.2f}")
print(f"max |slope - full v|, 8 bands x 3 axes: {err_slope*KMS:.1e} km/s")
print(f"max |slope - bare p|, 8 bands x 3 axes: {err_bare*KMS:.2f} km/s")
print(f"rms slope / rms bare error: {np.sqrt((slopes**2).mean())*KMS:.1f} / "
      f"{np.sqrt(((slopes-bare_diag)**2).mean())*KMS:.2f} km/s")
print(f"<c|dP/dk|v>: largest {abs(dp).max():.3f}, error full {err_off:.1e}, "
      f"error bare {err_off_bare:.3f} bohr")
print(f"cosine response, differences / sum: {response_fd:.7f} / {response_sum:.7f} a.u.")
print(f"X doublet slope: splitting {slope_split*KMS:.2f}, block {slope_block*KMS:.2f}, "
      f"bare {slope_block_bare*KMS:.2f} km/s")
print(f"conduction minimum at {x0:.4f} of Gamma-X; indirect gap {gap_ind*EV:.3f} eV")
print(f"bare p at that minimum (true slope 0): {bare_min*KMS:.2f} km/s")
for name, i in (("longitudinal", 0), ("transverse", 1)):
    print(f"{name} mass: energies {1/inv_fd[i]:.4f}, full v {1/inv_m[i]:.4f}, "
          f"bare p {1/inv_m_bare[i]:.4f} m_e")
print(f"Gamma direct gap {gap_g*EV:.3f} eV; Q full {sqrt(q2_full):.4f}, "
      f"bare {sqrt(q2_bare):.4f} a.u.")
print(f"2Q^2 full {2*q2_full*EV:.3f} eV, bare {2*q2_bare*EV:.3f} eV, "
      f"bare error {pct(q2_bare, q2_full):+.2f} %")
for lo in (3, 4, 5):
    sel = (gap60 * EV >= lo) & (gap60 * EV < lo + 1)
    print(f"strength error of bare p, {lo}-{lo+1} eV: "
          f"{pct(bare60[sel].sum(), full60[sel].sum()):+.2f} % ({sel.sum()} transitions)")
print(f"static epsilon, 60 points: full {eps_v:.3f}, bare {eps_p:.3f}, "
      f"error {pct(eps_p, eps_v):+.2f} %")
print(f"static epsilon, 10 points: full {eps10_v:.3f}, bare {eps10_p:.3f}, "
      f"error {pct(eps10_p, eps10_v):+.2f} %")
print(f"20 to 40 bands, epsilon shift (10 points): "
      f"{epsilon(gap10w, full10w)-eps10_v:+.4f}")
print(f"shifts for cutoff {ECUT:.0f} to {ECUT_HIGH:.0f} hartree (2-point density):")
print(f"  Gamma gap {(gh-gc)*EV*1e3:+.1f} meV; 2Q^2 {2*(qh-qc)*EV:+.3f} eV; "
      f"its bare error {pct(qhb,qh)-pct(qcb,qc):+.2f} points")
print(f"  masses l {1/val_h[4][0]-1/val_c[4][0]:+.4f}, t {1/val_h[4][1]-1/val_c[4][1]:+.4f} "
      f"m_e; bare p at minimum {(val_h[3]-val_c[3])*KMS:+.2f} km/s")
print(f"  epsilon (2 points) {epsilon(th[0],th[1])-epsilon(tc[0],tc[1]):+.3f}; "
      f"its bare error {100*(ratio_h-ratio_c):+.2f} points")
print(f"density mesh 2 to 10 points: Gamma gap {(gap_g-gc)*EV*1e3:+.1f} meV, "
      f"transverse mass {1/inv_m[1]-1/val_c[4][1]:+.4f} m_e")
print(f"gap error: shift {scissor*EV:.3f} eV to a rough {ROUGH_GAP} eV gap gives "
      f"epsilon {epsilon(gap60, full60, scissor):.3f}")
print(f"local fields (2-point mesh): epsilon {eps_head:.3f} to {eps_lf:.3f}, "
      f"{pct(eps_lf, eps_head):+.1f} %")
print(f"rough thermal narrowing {ROUGH_THERMAL} eV: epsilon "
      f"{pct(epsilon(gap60, full60, -ROUGH_THERMAL/EV), eps_v):+.2f} %")
print(f"rough spin-orbit splitting {ROUGH_SO} eV / Gamma gap: "
      f"{100*ROUGH_SO/(gap_g*EV):.1f} %")
print("no test failed")
```

Output:

```
lattice constant 0.543 nm; cutoff 10 hartree = 272.1 eV; plane waves at general k: 402
projector / gradient vs quadrature, max error: 1.7e-14 / 9.4e-15 a.u.
dH/dk matrix vs finite difference, max error: 1.2e-12 a.u.
general k = (0.37, 0.21, 0.08) 2pi/a; x components in km/s:
 band  energy-VBM(eV)    slope   full v   bare p
  1      -11.166       411.60   411.60   418.64
  2       -3.463      -831.36  -831.36  -874.11
  3       -1.803      -622.08  -622.08  -669.80
  4       -0.841      -698.22  -698.22  -756.75
  5        2.462      -390.55  -390.55  -389.70
  6        3.393       697.47   697.47   767.29
  7        4.308       977.18   977.18  1102.54
  8        4.952      -889.55  -889.55  -914.81
max |slope - full v|, 8 bands x 3 axes: 1.2e-04 km/s
max |slope - bare p|, 8 bands x 3 axes: 125.36 km/s
rms slope / rms bare error: 564.3 / 45.39 km/s
<c|dP/dk|v>: largest 2.447, error full 4.2e-09, error bare 0.225 bohr
cosine response, differences / sum: -0.0542478 / -0.0542478 a.u.
X doublet slope: splitting 236.73, block 236.73, bare 264.12 km/s
conduction minimum at 0.8415 of Gamma-X; indirect gap 0.500 eV
bare p at that minimum (true slope 0): 24.24 km/s
longitudinal mass: energies 0.9472, full v 0.9472, bare p 0.9598 m_e
transverse mass: energies 0.1898, full v 0.1898, bare p 0.1690 m_e
Gamma direct gap 2.554 eV; Q full 0.4672, bare 0.5203 a.u.
2Q^2 full 11.880 eV, bare 14.734 eV, bare error +24.03 %
strength error of bare p, 3-4 eV: +16.16 % (66 transitions)
strength error of bare p, 4-5 eV: +17.57 % (82 transitions)
strength error of bare p, 5-6 eV: +18.44 % (82 transitions)
static epsilon, 60 points: full 13.936, bare 16.157, error +15.94 %
static epsilon, 10 points: full 15.002, bare 17.368, error +15.77 %
20 to 40 bands, epsilon shift (10 points): +0.0040
shifts for cutoff 10 to 13 hartree (2-point density):
  Gamma gap +2.7 meV; 2Q^2 -0.083 eV; its bare error +0.98 points
  masses l -0.0004, t +0.0001 m_e; bare p at minimum +2.40 km/s
  epsilon (2 points) +0.185; its bare error +0.13 points
density mesh 2 to 10 points: Gamma gap +16.1 meV, transverse mass +0.0008 m_e
gap error: shift 0.600 eV to a rough 1.1 eV gap gives epsilon 12.180
local fields (2-point mesh): epsilon 24.403 to 22.133, -9.3 %
rough thermal narrowing 0.05 eV: epsilon +1.24 %
rough spin-orbit splitting 0.04 eV / Gamma gap: 1.6 %
no test failed
```
